IORA AS A RAYLEIGH QUOTIENT, AND ITS RESIDUAL ERROR FOR H 1s

1. Conventions and claim

Hartree atomic units, c = 1/α. Energies are counted from the electron rest energy. The nucleus is a fixed point charge: V = −Z/r with 0 < Z < c; hydrogen has Z = 1. Write π = σ·p, and † for the adjoint.

Dirac operator on Φ = (ψ, χ):
  upper row: Vψ + cπχ
  lower row: cπψ − Dχ, with D = 2c² − V = 2c² + Z/r.

Definitions:
  X₀ = D⁻¹cπ
  K = H_ZORA = V + cπD⁻¹cπ
  S = 1 + X₀†X₀ = 1 + cπD⁻²cπ
  W(ε) = cπD⁻²(D+ε)⁻¹cπ, for ε > −2c².

The IORA equation is Kψ = E_I Sψ. Let E be the Dirac 1s level and E_I the lowest IORA level of the same symmetry.

Claim:
(a) The IORA equation is the stationarity condition of the Dirac Rayleigh quotient over spinors (ψ, X₀ψ).
(b) E_I < E.
(c) For c → ∞ at fixed Z the leading gap is
  E − E_I ≃ E²⟨πc²(2c²−V)⁻³π⟩/(1+⟨X₀†X₀⟩) ≃ Z⁶/(32c⁴).

Symmetry: all upper spinors are ψ = g(r)s, with g real and s a constant spinor normalised over the angles. Then πψ = −i g′(σ·r̂)s. Since (σ·r̂)² = 1, every radial function F gives
  ⟨πψ₁|F|πψ₂⟩ = ∫F g₁′g₂′ r²dr.
Radial integrals run from 0 to ∞.

2. Route A: minimax

A1. The quotient. Insert χ = X₀ψ into ⟨Φ|h|Φ⟩, where h is the Dirac operator:
  ⟨V⟩ + 2⟨cπD⁻¹cπ⟩ − ⟨X₀†DX₀⟩ = ⟨V⟩ + 2⟨cπD⁻¹cπ⟩ − ⟨cπD⁻¹cπ⟩ = ⟨K⟩.
The norm is ⟨ψ|ψ⟩ + ⟨X₀ψ|X₀ψ⟩ = ⟨S⟩. Hence
  R(ψ) = ⟨ψ|K|ψ⟩/⟨ψ|S|ψ⟩.
K and S are Hermitian and do not depend on ψ. Setting δR = 0 gives Kψ = RSψ, which is (a).

A2. The maximum over χ. Fix ψ and a number e > −2c². Write χ = (D+e)⁻¹cπψ + η. Completing the square gives
  ⟨Φ|h−e|Φ⟩ = f(e) − ⟨η|D+e|η⟩,
  f(e) = ⟨ψ|V − e + cπ(D+e)⁻¹cπ|ψ⟩.
The function f has one root above −2c²:
– Its slope is −⟨1 + cπ(D+e)⁻²cπ⟩ < 0.
– It tends to −∞ for e → ∞.
– For e → −2c² it tends to 2c²∫g²r²dr + (c²/Z)∫r³g′²dr − Z∫r g²dr.
For the last limit, integrate the cross term by parts:
  0 ≤ ∫r(rg′+g)²dr = ∫r³g′²dr − ∫r g²dr.
The limit is therefore at least 2c²∫g²r²dr + (c²/Z − Z)∫r g²dr, which is positive for Z < c.

Call the root e(ψ). At e = e(ψ) the identity reads ⟨Φ|h−e|Φ⟩ = −⟨η|D+e|η⟩ ≤ 0. So e(ψ) is the maximum of the Dirac quotient over χ, reached at η = 0. The Talman minimax principle then states E = min e(ψ) over ψ.

A3. The cost of X₀. The choice χ = X₀ψ corresponds to
  η = [D⁻¹ − (D+e)⁻¹]cπψ = e D⁻¹(D+e)⁻¹cπψ.
Therefore, for every ψ,
  R(ψ) = e(ψ) − G(ψ), G(ψ) = e(ψ)²⟨W(e(ψ))⟩/⟨S⟩.
G is non-negative because D and D+e are positive.

A4. Two-sided bound. Let φ be the upper Dirac spinor, for which e(φ) = E, and ψ_I the IORA ground spinor.
  E_I ≤ R(φ) = E − G(φ).
  E ≤ e(ψ_I) = E_I + G(ψ_I).
Together:
  G(φ) ≤ E − E_I ≤ G(ψ_I).
Since E ≠ 0 and g′ is not identically zero for φ, G(φ) > 0. This proves (b).

A5. Leading order. Let c → ∞ at fixed Z. Take φ and ψ_I, normalised, to converge together with their first derivatives in the mean-square sense to the nonrelativistic 1s spinor ψ₀. Then:
– c²(D+e)⁻¹ → 1/2 at each r > 0, so the root e(ψ_I) tends to ⟨p²/2 + V⟩₀ = −Z²/2. E has the same limit.
– c⁶D⁻²(D+e)⁻¹ stays bounded and tends to 1/8 at each r > 0. Hence c⁴⟨W⟩ → ⟨p²⟩₀/8.
– ⟨S⟩ → 1.
With g₀ = e^(−Zr), ⟨p²⟩₀ = ∫g₀′²r²dr/∫g₀²r²dr = Z². Both ends of the bound, multiplied by c⁴, tend to
  (Z⁴/4)(Z²/8) = Z⁶/32.

W(E) may be replaced by W(0) at this order. Because D ≥ 2c² and E < 0,
  ⟨W(0)⟩ ≤ ⟨W(E)⟩ ≤ ⟨W(0)⟩/(1 − |E|/(2c²)).
W(0) is πc²(2c²−V)⁻³π, so (c) follows.

3. Route B: elimination and a cross-overlap

B1. The projected equation. Apply h to Φ₀ = (ψ, X₀ψ). The lower row vanishes, since cπψ − DX₀ψ = 0. The upper row is Vψ + cπX₀ψ = Kψ. Thus hΦ₀ = (Kψ, 0).

Require the residual (h−E_I)Φ₀ to be orthogonal to every spinor (v, X₀v):
  ⟨v|K|ψ⟩ − E_I⟨v|S|ψ⟩ = 0 for all v.
This is the IORA equation. For a Hermitian operator restricted to a linear space, the projected equation is the stationarity condition of its quotient. This gives (a) again.

B2. Elimination. The lower Dirac row gives χ = (D+E)⁻¹cπφ. The upper row becomes
  [V + cπ(D+E)⁻¹cπ]φ = Eφ.
Use the identity
  1/(D+E) = 1/D − E/D² + E²/[D²(D+E)].
The first term completes K. The second moves to the right-hand side and completes S. The result is
  [K + E²W(E)]φ = ESφ.
IORA is this equation with E²W(E) deleted.

B3. Gap formula. Take the overlap with ψ_I, and use ⟨ψ_I|K = E_I⟨ψ_I|S:
  E − E_I = E²⟨ψ_I|W(E)|φ⟩/⟨ψ_I|S|φ⟩.
No power of 1/c has been dropped.

B4. The Dirac function. Let γ = √(1 − Z²/c²), and take
  g = r^(γ−1)e^(−Zr), E = −Z²/(1+γ).
Since (1−γ)(1+γ) = Z²/c²,
  cg′/(D+E) = λg, λ = −Z/[c(1+γ)].
So χ = −iλg(σ·r̂)s, and cπχ = −cλ(g′+2g/r)s. The upper row divided by g reads
  −Z/r + [Z/(1+γ)][(γ+1)/r − Z] = −Z²/(1+γ) = E.
Both rows hold. Moreover g > 0 and g′ < 0.

B5. The sign. Let g_I be the radial part of ψ_I.
– E_I < 0: for the trial function e^(−Zr), c²/D < 1/2 makes ⟨K⟩ less than (Z²/2 − Z²)⟨ψ|ψ⟩ < 0.
– g_I > 0: K and S contain g² and g′² alone, so |g_I| has the same quotient and is also a minimiser. It solves the same second-order radial equation. An interior zero would have zero slope as well, which would force g_I = 0 everywhere.
– g_I′ < 0: the radial IORA equation is
  −(r²Pg_I′)′ = (E_I + Z/r)r²g_I, P = c²/D − E_Ic²/D² > 0.
The regular bound solution has r²Pg_I′ → 0 at both ends. Integrating from 0,
  −r²Pg_I′ = ∫₀^r (E_I + Z/t)t²g_I dt.
The right side rises up to r = Z/|E_I| and then falls to zero at infinity. It is positive in between.

Every radial integrand in B3 is now positive, in the numerator and in the denominator. Hence E > E_I, without any minimax principle.

B6. Leading order. In B3 the numerator contains
  ⟨ψ_I|W(E)|φ⟩ = ∫c²D⁻²(D+E)⁻¹g_I′g′r²dr.
Let both normalised radial functions and their derivatives converge to those of the nonrelativistic 1s function in the mean-square sense. Multiplied by c⁴, the weight is bounded and tends to 1/8, so the integral tends to Z²/8. The denominator tends to 1, and E² to Z⁴/4. Thus
  c⁴(E − E_I) → Z⁶/32.
Replacing ψ_I by φ and W(E) by W(0) leaves each of these limits unchanged. This yields the expectation-value form in (c).

4. Numbers

Hydrogen, Z = 1:
  leading gap 1/(32c⁴) = 8.86 × 10⁻¹¹ hartree = 2.41 × 10⁻⁹ eV
  lower bound G(φ), integrated with the Dirac function = 8.86 × 10⁻¹¹ hartree.

A stronger coupling makes the separate terms visible. With lengths in 1/Z and energies in Z², the problem depends on Z/c alone. Take Z/c = 0.5 as given, and solve IORA in the span of
  r^(γ−1)e^(−r) and r^γe^(−r).
The first function is φ. The cross-overlap formula therefore holds inside this span, with ψ_I replaced by the lowest solution there.

In units of Z²:
  Dirac level: −0.5358984
  lowest IORA level in the span: −0.5379179
  difference: 0.002020
  cross-overlap formula: 0.002020
  lower bound G(φ): 0.002014
  leading law (Z/c)⁴/32: 0.001953

The IORA level in the span is an upper bound to E_I, so the difference listed is a lower bound to the full gap. It exceeds G(φ), because the upper spinor relaxes within the span.

5. What each route assumes

Common to both: a fixed point nucleus, 0 < Z < c, 1s symmetry, and a lowest IORA level attained as a minimum of the quotient. The limit Z⁶/(32c⁴) also assumes the mean-square convergence of the spinors and their first derivatives for c → ∞ at fixed Z.

Route A assumes the Talman minimax principle for the 1s level. It needs no explicit Dirac function and no nodal property of ψ_I. It yields bounds on both sides of the gap.

Route B assumes no minimax principle. It uses the explicit Dirac 1s function, and the regularity of the IORA solution at the nucleus and at infinity. It yields an equality for the gap, with the sign fixed by two decreasing radial functions.